# Copper ion drift times through two dielectric layers in series

## Problem

A copper electrode is covered by two flat dielectric layers, followed by a second electrode. Layer 1, next to the copper, has thickness $d_1=10$ nm and relative permittivity $k_1=2.5$. Layer 2 has $d_2=5$ nm and $k_2=5$. The copper is held at $V=1.5$ V above the other electrode. A positive copper ion enters layer 1 and drifts through both layers with the same mobility $\mu$ in each.

1. What is the electric field in each layer?
2. How long does the ion drift in each layer, and how do the two times compare?
3. What condition on thicknesses and permittivities decides that comparison?
4. How does the answer change if the layers conduct a little, or if the ion does more than drift?

The coordinate $x$ runs from the copper at $x=0$ to the other electrode at $x=L=d_1+d_2$, and fields are positive in this direction. The layers are much wider than they are thick, so the field has no sideways component. For the first three questions the layers are perfect insulators without free charge inside them or at their interface; the drifting ions are too few to disturb the field. "Equal mobility" means that the mean velocity is $v=\mu E$, with one constant $\mu$ for both layers and both fields. Here $E$ is the macroscopic field, averaged over many atomic spacings.

For absolute times take $\mu=1.0\times10^{-18}$ cm²/(V s) at 373 K. This is a rough round value, and ion mobilities in real dielectrics differ by orders of magnitude.

## First estimate by scaling

Ignore the difference in permittivity and spread the voltage evenly over the stack. The field is then
$$
\bar E=\frac{V}{L}=\frac{1.5\ \text{V}}{15\ \text{nm}}=0.1\ \text{V/nm}=1\ \text{MV/cm}.
$$
An ion with velocity $\mu\bar E$ crosses a thickness $d_i$ in
$$
t_i^{\text{est}}=\frac{d_i}{\mu\bar E}=\frac{d_iL}{\mu V}.
$$
With $\bar E=10^6$ V/cm the velocity is $10^{-12}$ cm/s. Since $10$ nm is $10^{-6}$ cm, the estimates are
$$
t_1^{\text{est}}=1.0\times10^{6}\ \text{s},\qquad
t_2^{\text{est}}=5.0\times10^{5}\ \text{s}.
$$
The estimate makes the times proportional to the thicknesses, with a ratio of 2. It also gives a scaling law: if both thicknesses double at fixed voltage, the path doubles and the field halves, so each time grows fourfold. What it leaves open is how the voltage divides between unlike materials.

## Exact solution of the ideal model

**Fields.** Gauss's law fixes the division. Draw a thin flat box around the interface, with one face in each layer. No free charge lies inside, so as much electric displacement leaves the box as enters it:
$$
\varepsilon_0k_1E_1=\varepsilon_0k_2E_2\equiv D .
$$
The same argument inside a layer shows that $D$, and hence $E_i$, does not vary with $x$ there. The field in each layer is $E_i=D/(\varepsilon_0k_i)$, so the material with the lower permittivity carries the higher field. Here $E_1/E_2=k_2/k_1=2$.

The voltage is the integral of the field across the stack:
$$
V=E_1d_1+E_2d_2
=\frac{D}{\varepsilon_0}\left(\frac{d_1}{k_1}+\frac{d_2}{k_2}\right)
=\frac{D}{\varepsilon_0}S,
\qquad S\equiv\frac{d_1}{k_1}+\frac{d_2}{k_2}.
$$
The length $S$ is the thickness of a vacuum gap with the same capacitance per area. Solving for $D$ and dividing by $\varepsilon_0k_i$ gives
$$
E_i=\frac{V}{k_iS}.
$$
For this stack
$$
S=\frac{10}{2.5}\ \text{nm}+\frac{5}{5}\ \text{nm}=4\ \text{nm}+1\ \text{nm}=5\ \text{nm},
$$
$$
E_1=\frac{1.5\ \text{V}}{2.5\times5\ \text{nm}}=0.12\ \text{V/nm}=1.2\ \text{MV/cm},
$$
$$
E_2=\frac{1.5\ \text{V}}{5\times5\ \text{nm}}=0.06\ \text{V/nm}=0.6\ \text{MV/cm}.
$$
The voltage drops are $V_1=E_1d_1=1.2$ V and $V_2=E_2d_2=0.3$ V, which add to 1.5 V. The displacement is $D=\varepsilon_0V/S=0.266$ µC/cm².

**Times.** The velocity is constant within a layer, so the drift time is thickness divided by velocity:
$$
t_i=\frac{d_i}{\mu E_i}=\frac{k_id_i\,S}{\mu V}.
$$
The factor $S/(\mu V)$ is common to both layers. Dividing the two times removes it:
$$
\boxed{\frac{t_1}{t_2}=\frac{k_1d_1}{k_2d_2}}
$$
For the given stack $k_1d_1=2.5\times10$ nm $=25$ nm and $k_2d_2=5\times5$ nm $=25$ nm. The times are therefore equal. Layer 2 is half as thick, but its field is half as strong, and the ion moves through it at half the speed:
$$
t_1=\frac{10^{-6}\ \text{cm}}{1.2\times10^{-12}\ \text{cm/s}}
=8.33\times10^5\ \text{s},
$$
$$
t_2=\frac{5\times10^{-7}\ \text{cm}}{6\times10^{-13}\ \text{cm/s}}
=8.33\times10^5\ \text{s}.
$$
Each time is 9.65 days. The mobility sets this number, but it cancels from the ratio, as does the voltage.

**The condition.** Equal mobility alone does not give equal times; the products $k_id_i$ must also agree. With $d_1=10$ nm, $k_1=2.5$, $d_2=8$ nm and $k_2=4$, the ratio is $25/32=0.78125$. A numerical solution of Gauss's law on a grid, followed by a sum of the transit times over the cells, gives the same 0.78125 for this second stack at 2.0 V, and 1.000000 for the original one.

Two limits show how the formula works. If $d_2\to0$, then $S\to d_1/k_1$ and $t_1\to d_1^2/(\mu V)$, the result for a single layer, in which the permittivity has dropped out. If instead $k_2\to\infty$ at fixed thickness, $S$ again tends to $d_1/k_1$ and $t_1$ to the same value, but
$$
t_2\to\frac{k_2d_2d_1}{k_1\mu V}
$$
grows without bound. Layer 2 then screens its own interior so well that hardly any field is left to move the ion.

## Comparison of estimate and exact solution

Relative to the exact times, the estimate is 20% too long in layer 1 and 40% too short in layer 2. These errors follow from the fields: $t_i^{\text{est}}/t_i=E_i/\bar E$, which is 1.2 and 0.6. The scaling with thickness survives, since doubling both thicknesses doubles both $S$ and $k_id_i$ and so multiplies each exact time by four. The ratio of the times does not survive: the estimate gives 2 instead of 1.

The total time fares better because the two errors have opposite signs. The exact total is
$$
t_1+t_2=\frac{S(k_1d_1+k_2d_2)}{\mu V}.
$$
Multiplying out the numerator gives
$$
\left(\frac{d_1}{k_1}+\frac{d_2}{k_2}\right)(k_1d_1+k_2d_2)
=d_1^2+d_2^2+d_1d_2\left(\frac{k_2}{k_1}+\frac{k_1}{k_2}\right).
$$
Add and subtract $2d_1d_2$ to complete the square $L^2=(d_1+d_2)^2$. The remaining bracket is
$$
\frac{k_2}{k_1}+\frac{k_1}{k_2}-2=\frac{(k_1-k_2)^2}{k_1k_2},
$$
so that
$$
t_1+t_2=\frac{1}{\mu V}\left[L^2+d_1d_2\frac{(k_1-k_2)^2}{k_1k_2}\right].
$$
The first term is the scaling estimate. The second is never negative: at fixed thicknesses, voltage and mobility, a mismatch in permittivity lengthens the total drift. Here the terms are 225 nm² and $50\times6.25/12.5=25$ nm². The exact total, $1.67\times10^6$ s, is thus 11% above the estimate of $1.5\times10^6$ s.

## When the layers conduct

A small leakage current can change the fields while the ion is on its way. Let the layers have constant conductivities $\sigma_1$ and $\sigma_2$. The current densities $\sigma_1E_1$ and $\sigma_2E_2$ generally differ at first, so free charge of areal density $s$ collects at the interface:
$$
\frac{ds}{dt}=\sigma_1E_1-\sigma_2E_2,
\qquad s=\varepsilon_0k_2E_2-\varepsilon_0k_1E_1 .
$$
The fixed voltage gives $E_2=(V-E_1d_1)/d_2$, and therefore $dE_2/dt=-(d_1/d_2)\,dE_1/dt$. Differentiate $s$, insert both relations and multiply by $d_2$:
$$
-\varepsilon_0(k_1d_2+k_2d_1)\frac{dE_1}{dt}
=(\sigma_1d_2+\sigma_2d_1)E_1-\sigma_2V .
$$
This is exponential relaxation towards $E_1=\sigma_2V/(\sigma_1d_2+\sigma_2d_1)$ with time constant
$$
\tau=\varepsilon_0\frac{k_1d_2+k_2d_1}{\sigma_1d_2+\sigma_2d_1}.
$$
In the final state the currents match, $\sigma_1E_1=\sigma_2E_2$. Conductivity has taken over the role of permittivity, and an ion that drifts in these settled fields has
$$
\frac{t_1}{t_2}=\frac{d_1E_2}{d_2E_1}=\frac{\sigma_1d_1}{\sigma_2d_2}.
$$

Take the rough value $\sigma_1=\sigma_2=10^{-15}$ S/cm. Then $\tau=369$ s, about two thousand times shorter than the ideal drift time in one layer. The fields settle at 1 MV/cm in both layers, and the times become $1.0\times10^6$ s and $5.0\times10^5$ s. Their ratio is 2. The scaling estimate, wrong for the ideal insulator, is the right answer for this leaky stack, because equal conductivities produce the uniform field that it assumed.

The ideal result needs $\tau$ to be much longer than the whole time from switching on the voltage to the ion's arrival at the other electrode. For an ion that enters at switch-on, this time is about $t_1+t_2$. With equal conductivities, $\tau$ equals $t_1+t_2$ at $2.2\times10^{-19}$ S/cm, so the leakage must lie well below that value, and lower still for an ion that enters much later. There is one way around this requirement: if $\sigma_1/\sigma_2=k_1/k_2$, the initial fields already carry equal currents and no charge collects.

Trapped ions also change the fields. In insulating layers, a fixed uniform sheet of $N$ singly charged ions per area at the interface gives $D_2-D_1=qN$. With the voltage condition $V=D_1d_1/(\varepsilon_0k_1)+D_2d_2/(\varepsilon_0k_2)$ this yields
$$
D_1=D-qN\frac{d_2/k_2}{S},\qquad
D_2=D+qN\frac{d_1/k_1}{S},
$$
where $D$ is the displacement without the sheet. The time ratio becomes $(k_1d_1/k_2d_2)(D_2/D_1)$. For $N=10^{11}$ cm⁻², $qN$ is 6% of $D$. The sheet opposes the field in layer 1 and aids it in layer 2, and the ratio rises to 1.06. At this density, however, the trapped ions lie about 32 nm apart, farther than the stack is thick. The uniform sheet then describes only the field averaged along the interface: the ratio is larger for an ion that passes close to a trapped one, and nearly unchanged far from all of them. If the layers leak, mobile charge compensates the sheet, and after a time much longer than $\tau$ the ratio is again $\sigma_1d_1/(\sigma_2d_2)$.

## When the ion does more than drift

**Diffusion and interface steps.** Thermal motion spreads the arrival times. For a singly charged ion the Einstein relation gives the diffusion coefficient $\mu V_T$, with $V_T=k_BT/q=0.0321$ V at 373 K. Suppose ions enter at a steady rate $J$ per area, cannot return to the copper, and are removed at $x=L$. Their density $n$ obeys
$$
J=\mu E_in-\mu V_T\frac{dn}{dx}.
$$
In a steady state, the number of ions in a layer equals the entry rate times the mean time spent there, so that mean time is $T_i=\int n\,dx/J$.

In layer 2 the condition $n(L)=0$ gives
$$
n=\frac{J}{\mu E_2}\left[1-e^{-E_2(L-x)/V_T}\right],\qquad
\frac{T_2}{t_2}=1-\frac{1-e^{-P_2}}{P_2},
$$
with $P_i=V_i/V_T$. Here $P_2=9.33$ and $T_2/t_2=0.893$. The exit depletes the last part of the layer, over a length of order $V_T/E_2\approx0.5$ nm.

In layer 1 the solution is the drift value $J/(\mu E_1)$ plus a term proportional to $e^{-E_1(d_1-x)/V_T}$. Its size follows from the density at the interface. If the ion's energy rises by $W$ on entering layer 2, local equilibrium makes the density on the layer 1 side larger by $e^{W/k_BT}$. Measured in units of $J/(\mu E_1)$, that density is
$$
r=\frac{E_1}{E_2}\left(1-e^{-P_2}\right)e^{W/k_BT}.
$$
The extra term therefore has amplitude $r-1$ in these units. Integrating it over the layer gives
$$
\frac{T_1}{t_1}=1+(r-1)\frac{1-e^{-P_1}}{P_1},\qquad P_1=37.3 .
$$
Without a step, $r\approx2$ and $T_1/t_1=1.027$: ions queue slightly in front of the slower layer. The ratio of mean residence times is then $1.027/0.893=1.15$, so diffusion alone moves the ideal result by 15%. This figure and those below for an energy step treat the motion as continuous, which requires hops much shorter than $V_T/E_i$, about 0.3 nm in layer 1 and 0.5 nm in layer 2. The 0.5 nm hop used below does not meet this condition. On a chain of such hops the ratio without a step is near 1.0, and for an uphill step of 0.1 eV it lies between about 1.9 and 3.0, depending on how the step is shared between the forward and backward rates.

An uphill step of 0.1 eV multiplies $r$ by 22 and gives $T_1/t_1=2.18$, hence a residence ratio of 2.4. A downhill step of the same size gives $T_1/t_1=0.976$ and a ratio of 1.09. The two directions are so unequal because the uphill step enlarges the queue exponentially, while the downhill step can at most remove it and empty a thin zone in front of the interface, of width about $V_T/E_1\approx0.3$ nm.

**Hopping in a strong field.** Suppose the ion hops between sites a distance $a$ apart. The field lowers the forward barrier by $qaE/2$ and raises the backward one by the same amount. With a zero-field hop rate $\nu$ in each direction, the mean velocity is
$$
v=a\nu(e^u-e^{-u})=2a\nu\sinh u,\qquad u=\frac{aE}{2V_T}.
$$
For small $u$ this becomes $2a\nu u$, which is the linear law $\mu E$. The true velocity thus exceeds the linear one by the factor $\sinh u/u$. For a rough hop length of 0.5 nm, $u=0.93$ in layer 1 and 0.47 in layer 2. The factors are 1.15 and 1.04, and the drift-time ratio falls to $1.04/1.15=0.90$. Equal low-field mobilities no longer mean equal mobilities at the working fields.

**Unequal mobility.** If $\mu_1\ne\mu_2$, the ideal ratio is multiplied by $\mu_2/\mu_1$. For thermally activated hopping with equal prefactors, a difference of 0.1 eV in activation energy changes the ratio by a factor of 22 at 373 K. Among the effects sized so far, this is the largest; the wait for escape from the copper, treated next, can be larger still.

**Image force.** Near the copper the ion is attracted by its own image charge, which lies at distance $2z$ when the ion is at distance $z$. Treating the copper surface alone, the attraction balances the applied force when
$$
\frac{q^2}{16\pi\varepsilon_0k_1z^2}=qE_1,
\qquad z=\sqrt{\frac{q}{16\pi\varepsilon_0k_1E_1}}=1.1\ \text{nm}.
$$
Closer in, the net force points back to the metal, and the ion needs thermal energy to escape. The drift time $t_1$ does not include the wait for that escape, which can far exceed $t_1$ if the ion starts close to the metal and can approach it to within about 0.3 nm. With diffusion in this potential, the mean time for such an ion to cross layer 1 is about $27\,t_1$ if its closest possible approach is 0.3 nm but only about $3\,t_1$ if it is 0.4 nm, and at such distances the continuum image formula is itself only a rough guide.

The other electrode attracts the ion too. Because $k_1E_1=k_2E_2$, its pull, treated alone, equals the applied force at the same distance of 1.1 nm. Here both forces point the same way, so the drift in layer 2 is shortened. This is not a small correction: the pull exceeds the applied force over the last 1.1 nm of a layer only 5 nm thick. The interface between the layers also pushes the ion towards the side with the higher permittivity. In the continuum picture, the pull of the electrode alone shortens the drift time in layer 2 to about $0.70\,t_2$, and all image forces in the stack together shorten it to about $0.55\,t_2$. The ideal times and their ratio leave out all these forces, and so do the residence times above, whose 0.5 nm exit zone lies inside the range of this pull.

## The real stack

The example resembles a porous SiCOH dielectric next to copper, followed by a denser SiCN-like barrier layer. The temperature of 373 K is a rough value for a hot chip. In an interconnect, a metal liner can separate the copper from the dielectric, and the field between neighbouring lines can run along a dielectric interface instead of across it. The problem therefore describes a planar test capacitor better than a finished wire.

Against a rough breakdown field of 5 MV/cm, layer 1 works at 24%; this says nothing about slow wear-out under stress. Direct electron tunnelling can be judged by the WKB exponent $2\int\sqrt{2m\phi(x)}\,dx/\hbar$. For a rough barrier of 3 eV at the negative electrode and an effective mass of half the electron mass, $\phi$ falls to 2.7 eV across layer 2 and to 1.5 eV across layer 1. The exponent is about 166, which corresponds to a transmission of about $10^{-72}$. The power of ten shifts strongly with these rough inputs, because barrier and mass enter through the exponent, but the transmission stays extremely small for any barrier and mass near these values. In this model direct tunnelling is negligible, and the leakage assumed above would need another path, such as defects.

Several assumptions can fail in a real stack. The rough leakage used here moves the time ratio from 1 to 2, and an uphill energy step of 0.1 eV at the interface moves the ratio of residence times to 2.4 if the motion is treated as continuous. Unequal mobilities can move the ratio by a factor of ten or more in either direction. The rule that matched $k_id_i$ gives equal times thus holds for the ideal stack. It should not be used to predict copper penetration without knowledge of the leakage and mobility in both layers, of the energy step between them, and of the forces near the surfaces, including the escape from the copper.

## Values computed for the example and the checks

```
Voltage: 1.50 V
Layer 1: d = 10.0 nm, k = 2.5
  k*d = 25.0 nm
  Field = 1.200 MV/cm
  Voltage drop = 1.200 V
  Drift speed = 1.200e-12 cm/s
  Drift time = 8.3333e+05 s = 9.65 days
Layer 2: d = 5.0 nm, k = 5.0
  k*d = 25.0 nm
  Field = 0.600 MV/cm
  Voltage drop = 0.300 V
  Drift speed = 6.000e-13 cm/s
  Drift time = 8.3333e+05 s = 9.65 days
Series length S = 5.00 nm
Displacement = 0.2656 uC/cm2
Mobility, rough = 1.0e-18 cm2/Vs
Time ratio t1/t2 from Poisson grid = 1.000000
Control: d = [10.  8.] nm, k = [2.5 4. ]
  Control time ratio = 0.78125
Temperature = 373 K; kT = 0.03214 eV
Leakage conductivity, rough = 1.0e-15 S/cm
  Relaxation time = 368.9 s
  Late fields = 1.000, 1.000 MV/cm
  Late drift times = 1.000e+06, 5.000e+05 s
  Late time ratio = 2.000
  Conductivity for tau = t1+t2: 2.21e-19 S/cm
Interface ion density, chosen = 1.0e+11 cm^-2
  Time ratio with this sheet = 1.0611
Mean residence time / ideal drift time, layers 1 and 2:
  Step -0.10 eV: 0.9756, 0.8929
  Step +0.00 eV: 1.0268, 0.8929
  Step +0.10 eV: 2.1756, 0.8929
Hop length, rough = 0.50 nm
  u = 0.9333, 0.4667
  Speed factors = 1.1516, 1.0367
  Time ratio with hopping law = 0.9002
Mobility factor for 0.10 eV = 22.45
Image-force balance distance = 1.095 nm
Breakdown field, rough = 5.0 MV/cm
  Layer 1 field / breakdown = 0.240
Tunnel barrier, rough = 3.0 eV; mass = 0.5 m_e
  WKB exponent = 165.78; log10(T) = -72.00
```
